\section*{Friction torque on a rotating wafer near matched carrier and platen speeds}

\section{What goes wrong}

A 300 mm wafer is pressed on a polishing pad and the total friction force on it is 565 N. How much friction torque acts on the carrier in steady polishing? Multiplying the force by a mean lever arm of two thirds of the radius gives about 57 N m. With the platen turning at 90 rpm and the carrier at 87 rpm, the model below gives 0.56 N m, a hundred times less, and with a sign that means the pad pushes the carrier forward. The larger figure still matters for sizing the spindle, because the same model gives the full 57 N m when the carrier turns on a platen at rest. The opposite error is as easy: a carrier torque near zero, read as a sign of low friction, may come from a wafer that feels the full 565 N.

Both errors come from giving every friction force the same sense of rotation about the wafer centre. Whether that holds depends on how the wafer slides over the pad, so I start with the case where it does hold.

\section{Simple case: wafer and platen on one axis}

The wafer is a disk of radius $R$ under uniform pressure $p$, with load $N=\pi R^2p$. It turns with its carrier at angular speed $\Omega_c$, and the platen turns at $\Omega_p$, both positive anticlockwise. Friction is Coulomb sliding at each point: the traction on the wafer has magnitude $\mu p$, with constant $\mu$, and opposes the velocity $\mathbf v$ of the wafer relative to the pad,
\begin{equation}
\mathbf f=-\mu p\,\frac{\mathbf v}{|\mathbf v|}.
\end{equation}
Let $T$ be the torque of the pad on the wafer about the wafer centre, and let $\delta=\Omega_c-\Omega_p$ be the mismatch.

If the two axes coincide, $\mathbf v=\delta\,\hat{\mathbf z}\times\mathbf r$. Every traction is tangential with the same sense, and its lever arm is $r$:
\begin{equation}
T=-\mu p\,\mathrm{sgn}(\delta)\int_0^R r\,(2\pi r\,dr)
=-\tfrac23\,\mu NR\,\mathrm{sgn}(\delta).
\label{spin}
\end{equation}
The size of the mismatch has dropped out. The torque jumps from one sign to the other as $\delta$ passes through zero, so there is no linear range. The same holds for a wafer spinning on a platen at rest, where again $\mathbf v=\delta\,\hat{\mathbf z}\times\mathbf r$. On a rotary polisher with the wafer centre held in place, a torque proportional to mismatch therefore needs both an offset between the axes and a turning platen. Together they make the pad slide steadily under the wafer centre. A pad moving in a straight line, as on a belt polisher, would do the same.

\section{Moving the wafer off the axis}

Put the wafer centre at a fixed distance $e>0$ from the platen axis, with $\hat{\mathbf x}$ pointing from that axis to the wafer centre. Measure $\mathbf r=(x,y)$ from the wafer centre. The pad point under $\mathbf r$ lies at $e\hat{\mathbf x}+\mathbf r$ from the platen axis, so
\begin{align}
\mathbf v&=\Omega_c\,\hat{\mathbf z}\times\mathbf r
-\Omega_p\,\hat{\mathbf z}\times(e\hat{\mathbf x}+\mathbf r)\nonumber\\
&=\delta\,\hat{\mathbf z}\times\mathbf r-\Omega_pe\,\hat{\mathbf y}
=(-\delta y,\;\delta x-\Omega_pe).
\label{v}
\end{align}
The relative motion is a uniform translation plus a spin at the mismatch rate. The torque needs
\begin{equation}
xv_y-yv_x=\delta x^2-\Omega_pe\,x+\delta y^2=\delta r^2-\Omega_pe\,x ,
\end{equation}
which gives
\begin{equation}
T=-\mu p\int\frac{\delta r^2-\Omega_pe\,x}{|\mathbf v|}\,dA .
\label{T}
\end{equation}

\textbf{Limit: matched rotation.} For $\delta=0$ the speed is $|\Omega_p|e$ everywhere, and
\begin{equation}
T=\mu p\,\mathrm{sgn}(\Omega_p)\int x\,dA=0 ,
\end{equation}
because the wafer centre is the centroid of the disk. The tractions are all parallel. Those on the side far from the platen axis turn the wafer one way, those on the near side turn it the other way, and they cancel. The force does not cancel: it is $\mu N$ along $\mathrm{sgn}(\Omega_p)\,\hat{\mathbf y}$, the direction in which the pad moves under the wafer.

\section{A small mismatch}

Take $\Omega_p>0$ first. Define
\begin{equation}
U=|\Omega_p|e,\qquad \kappa=\frac{\delta R}{U},\qquad \rho=\frac rR,\qquad x=R\rho\cos\theta .
\end{equation}
Here $U$ is the sliding speed at match and $|\kappa|$ is the ratio of the spin speed at the wafer edge to $U$. From (\ref{v}),
\begin{equation}
\frac{|\mathbf v|^2}{U^2}=\kappa^2\rho^2\sin^2\theta+(\kappa\rho\cos\theta-1)^2
=1-2\kappa\rho\cos\theta+\kappa^2\rho^2\equiv s^2 .
\end{equation}
The numerator of (\ref{T}) is $UR(\kappa\rho^2-\rho\cos\theta)$ and $dA=R^2\rho\,d\rho\,d\theta$, so
\begin{equation}
T=-\mu pR^3\int_0^1\!\rho\,d\rho\int_0^{2\pi}\!d\theta\;
\frac{\kappa\rho^2-\rho\cos\theta}{s}.
\label{Tk}
\end{equation}
To first order $1/s=1+\kappa\rho\cos\theta$, and the integrand becomes
\begin{equation}
(\kappa\rho^2-\rho\cos\theta)(1+\kappa\rho\cos\theta)
=-\rho\cos\theta+\kappa\rho^2(1-\cos^2\theta)+O(\kappa^2).
\end{equation}
The first term integrates to zero over $\theta$. The second gives
\begin{equation}
\kappa\int_0^1\rho^3d\rho\int_0^{2\pi}\sin^2\theta\,d\theta=\frac{\pi\kappa}{4}.
\end{equation}
With $\pi R^2p=N$ the result is
\begin{equation}
\boxed{\,T\simeq-\frac{\mu NR}{4}\,\kappa=-\frac{\mu NR^2}{4|\Omega_p|e}\,(\Omega_c-\Omega_p),\qquad |\kappa|\ll1.}
\label{lin}
\end{equation}

For $\Omega_p<0$, reflect the picture in the $x$ axis. All angular speeds and torques change sign, so $T(\Omega_c,\Omega_p)=-T(-\Omega_c,-\Omega_p)$. The right side is covered by the case already done, with mismatch $-\delta$ and the same $|\Omega_p|$. The two minus signs cancel and (\ref{lin}) returns unchanged.

The minus sign means that the torque opposes the mismatch: a slow carrier is dragged forward and a fast one is held back.

The factor $\sin^2\theta$ shows where the torque comes from. To first order the unit vector along $\mathbf v$ is $(-\delta y/U,\,-1)$, and the traction is
\begin{equation}
\mathbf f=\mu p\left(\frac{\delta y}{U},\,1\right).
\label{f1}
\end{equation}
The mismatch also changes the speed by $-\delta x$, but Coulomb friction does not depend on speed, so that change has no effect. What remains is a slight turning of the traction, and
\begin{equation}
T=\int(xf_y-yf_x)\,dA=-\frac{\mu p\,\delta}{U}\int y^2\,dA
=-\frac{\mu p\,\delta}{U}\,\frac{\pi R^4}{4},
\end{equation}
in agreement with (\ref{lin}). The friction law is dry, yet the torque looks viscous, because the steady sliding at speed $U$ turns a small cross velocity into a proportional cross force.

\section{How small is small?}

The power turned into heat at the contact is
\begin{equation}
D=\int\mu p|\mathbf v|\,dA=\mu NU\,g(\kappa),\qquad
g=\frac1\pi\int_0^1\!\rho\,d\rho\int_0^{2\pi}\!s\,d\theta .
\end{equation}
Differentiating $s^2$ gives $\partial s/\partial\kappa=(\kappa\rho^2-\rho\cos\theta)/s$, which is the integrand of (\ref{Tk}). Hence
\begin{equation}
T=-\mu NR\,g'(\kappa).
\label{gp}
\end{equation}

For $|\kappa|<1$ write $z=\kappa\rho e^{i\theta}$. Then $s=|1-z|=(1-z)^{1/2}(1-\bar z)^{1/2}$. Expand each factor in powers with coefficients $b_n=(-1)^n\binom{1/2}{n}$. The average over $\theta$ keeps terms with equal powers of $z$ and $\bar z$:
\begin{equation}
\frac1{2\pi}\int_0^{2\pi}s\,d\theta=\sum_{n\ge0}b_n^2(\kappa\rho)^{2n}.
\end{equation}
Since $2\int_0^1\rho^{2n+1}d\rho=1/(n+1)$, and $b_0,\dots,b_3$ have magnitudes $1,\frac12,\frac18,\frac1{16}$,
\begin{equation}
g=\sum_{n\ge0}\frac{b_n^2}{n+1}\,\kappa^{2n}
=1+\frac{\kappa^2}8+\frac{\kappa^4}{192}+\frac{\kappa^6}{1024}+\dots
\label{g}
\end{equation}
and
\begin{equation}
T=-\mu NR\left(\frac\kappa4+\frac{\kappa^3}{48}+\frac{3\kappa^5}{512}+\dots\right).
\label{series}
\end{equation}
The series is odd in $\kappa$, so by the reflection argument it also holds for $\Omega_p<0$. The first correction relative to the linear law is $(\kappa^3/48)/(\kappa/4)=\kappa^2/12$. It is positive, so for small $|\kappa|$ the linear law slightly underestimates the size of the torque.

The condition $|\kappa|<1$ has a geometric meaning. By (\ref{v}) the relative velocity vanishes at $y=0$, $x=\Omega_pe/\delta$, a distance $R/|\kappa|$ from the wafer centre. For $|\kappa|<1$ this point lies outside the wafer.

\textbf{Limit: large mismatch.} For $|\kappa|\gg1$, $s\simeq|\kappa|\rho$ over most of the disk, so $g\simeq\frac23|\kappa|$, and (\ref{gp}) returns the spinning value (\ref{spin}). That value is also an upper bound on $|T|$, since no traction can do better than act at right angles to its lever arm. The linear law would pass it at $|\kappa|=8/3$, far outside its range.

\section{Who pays for the friction?}

The $x$ component of the force vanishes, because $f_x$ is odd in $y$. For $\Omega_p>0$ the $y$ component is
\begin{equation}
F_y=\frac{\mu N}{\pi}\int_0^1\!\rho\,d\rho\int_0^{2\pi}\!d\theta\,\frac{1-\kappa\rho\cos\theta}{s}.
\end{equation}
The integrand equals $s-\kappa\,\partial s/\partial\kappa$, since $s^2-\kappa^2\rho^2+\kappa\rho\cos\theta=1-\kappa\rho\cos\theta$. Therefore
\begin{equation}
F_y=\mu N(g-\kappa g')=\mu N\left(1-\frac{\kappa^2}8+\dots\right).
\end{equation}
The force changes at second order, while the torque changes at first order.

At steady speed the carrier drive supplies the torque $-T$. The pad feels the opposite tractions, whose torque about the platen axis is $-(eF_y+T)$, so the platen drive supplies $eF_y+T$. The total power is
\begin{align}
-T\Omega_c+(eF_y+T)\Omega_p&=UF_y-T\delta\nonumber\\
&=\mu NU(g-\kappa g')+\mu N(R\delta)g'=\mu NUg=D,
\end{align}
where $R\delta=\kappa U$ was used. At match $T=0$, and the platen drive supplies all the heat.

\section{Numbers for a 300 mm silicon wafer}

Take $R=150$ mm, $e=190$ mm, $p=20$ kPa (2.9 psi), $\mu=0.4$, a platen at 90 rpm and a carrier at 87 rpm. Then
\begin{align}
N&=\pi(0.150\ \mathrm m)^2(20\ \mathrm{kPa})=1414\ \mathrm N,\qquad \mu NR=84.8\ \mathrm{N\,m},\nonumber\\
\kappa&=\frac{87-90}{90}\cdot\frac{150}{190}=-0.0263,\nonumber\\
T&\simeq\frac{84.8\times0.0263}{4}\ \mathrm{N\,m}=0.558\ \mathrm{N\,m}.
\end{align}
The slope is $-0.186$ N m per rpm of carrier speed. Direct integration of the tractions exceeds the linear value by a fraction $5.8\times10^{-5}$, which is $\kappa^2/12$. With the platen held at 90 rpm:

\begin{center}
\begin{tabular}{rrr}
carrier (rpm) & $T$ integrated (N m) & $T$ linear (N m)\\
60 & 5.613 & 5.580\\
87 & 0.558 & 0.558\\
90 & 0 & 0\\
93 & $-0.558$ & $-0.558$\\
120 & $-5.613$ & $-5.580$
\end{tabular}
\end{center}

The linear law falls 1\% below the integrated torque at $|\kappa|=0.34$, a mismatch of 39 rpm. For this geometry ``small'' is a generous condition.

The platen drive supplies $0.190\times565.4+0.56=108$ N m and 1018 W. The carrier drive supplies $-5$ W: the slow carrier is pushed forward by the pad, and in this model its drive must brake. That sign holds for a centred, uniformly loaded wafer. Bearing and seal losses are not counted, and the small asymmetries treated below can reverse it. The sum, 1013 W, is the heat.

\section{Relaxing the assumptions}

\subsection*{Friction that depends on speed}

Let $\mu$ be replaced by $\mu(|\mathbf v|/U)^n$. To first order $|\mathbf v|=U-\delta x$, so (\ref{f1}) becomes $\mathbf f=\mu p(\delta y/U,\;1-n\delta x/U)$ and
\begin{equation}
T=-\frac{\mu p\,\delta}{U}\int(nx^2+y^2)\,dA=-(1+n)\frac{\mu NR^2\delta}{4U}.
\end{equation}
\textbf{Limit: viscous drag.} For $n=1$ the traction is $-\mu p\mathbf v/U$, and integrating it without expansion gives $-(\mu p\delta/U)\int r^2dA=-\mu NR^2\delta/(2U)$, twice the Coulomb value, as the factor $1+n$ requires. An assumed $n=-0.2$, friction falling gently with speed, lowers the example's torque by 20\% to 0.45 N m. The zero at match survives, since the speed is uniform there.

\subsection*{Pressure that is not uniform}

Let the pressure be $p(1+\alpha x/R)$, higher on the side away from the platen axis for $\alpha>0$. At match, with $\Omega_p>0$,
\begin{equation}
T=\mu p\int\left(1+\frac{\alpha x}R\right)x\,dA=\frac{\mu p\,\alpha}{R}\,\frac{\pi R^4}4=\frac{\mu NR}4\,\alpha .
\end{equation}
With a small mismatch as well, the cross term in $\alpha\kappa$ is proportional to $\int xy^2\,dA=0$, so
\begin{equation}
T\simeq\frac{\mu NR}4(\alpha-\kappa).
\end{equation}
A tilt of 2\% at the edge gives 0.42 N m at matched speeds and moves the zero by 2.3 rpm. This rivals the whole effect of the 3 rpm mismatch. A tilt of $-2.6$\% cancels the example's torque, and a larger negative tilt reverses its sign. As $\mu$ and $p$ enter as a product, a gradient of $\mu$ along $x$ acts in the same way. So does a wafer that is not centred on the spindle axis: displaced along $x$, it gives the force $\mu N$ a lever arm about that axis, worth 0.57 N m per millimetre. A pressure tilt along $y$, the sliding direction, adds no torque: the integrand of (\ref{T}) is even in $y$, and the tilt makes its contribution odd.

If the pressure depends on $r$ alone, the centroid argument still gives zero at match, and (\ref{f1}) gives
\begin{equation}
T\simeq-\frac{\pi\mu\,\delta}{U}\int p(r)\,r^3\,dr .
\label{pr}
\end{equation}
The weight $r^3$ favours the edge. Raising the pressure by 30\% in the outer 5 mm, with the pressure elsewhere held fixed, adds 3.8\% to the torque.

Equation (\ref{pr}) also covers a retaining ring that turns with the carrier and rubs on the same pad. For a ring from 150 to 175 mm at 30 kPa, with the same $\mu$, the ratio of ring to wafer torque is
\begin{equation}
\frac{30}{20}\left[\left(\frac{175}{150}\right)^4-1\right]=1.28 .
\end{equation}
The ring adds 0.71 N m, more than the wafer itself.

\subsection*{Elastic pad and heat}

Before it slides fully, a pad 2 mm thick with an assumed shear modulus of 30 MPa shears by $\mu p\,(2\ \mathrm{mm})/(30\ \mathrm{MPa})=0.5\ \mu$m. This is tiny beside the wafer radius, so full sliding is a fair assumption here. Heating is less innocent. If 0.3 kg/min of water-like slurry carried away all the heat of the wafer contact, it would warm by 48 K. For that flow and that heat this is an upper estimate of the mean rise, because pad, platen and wafer also take heat. The ring of the example would add about $\mu N_{\rm ring}U=550$ W of its own, with $N_{\rm ring}=766$ N, and raise the estimate to 75 K. A uniform change of $\mu$ with temperature rescales the torque and leaves its zero in place.

\section{Beside a real polisher}

The pressure, speeds and offset are rough typical values for rotary polishing of 300 mm silicon wafers. The friction coefficient depends strongly on pad and slurry, and 0.4 is a round choice. Of the effects given a size for this example, the pressure tilt, an off-centre wafer and the ring change the carrier torque most. For the settings above, a 2\% tilt changes the wafer torque by about three quarters of its value, and the ring more than doubles the torque on the carrier. Near match, then, carrier torque is a poor measure of $\mu$. Platen torque is a better one under the same assumptions: its main part is $e\mu N$, and the 2\% tilt adds 0.42 N m to about 108 N m. The friction of the ring, and of anything else that rubs on the pad, must still be subtracted from it, and that is no small correction: the ring of the example adds about $e\mu N_{\rm ring}+0.71=59$ N m, a third of the total. Further values for the wafer contact are in the numerical output.

\section*{Computed results}
\begin{verbatim}
Wafer radius R = 150 mm; centre offset e = 190 mm
Pressure p = 20.0 kPa (= 2.90 psi); mu = 0.40
Platen speed = 90.0 rpm; carrier speed = 87.0 rpm
Load N = 1413.7 N; mu N = 565.5 N; mu N R = 84.82 N m
Sliding speed at match U = 1.791 m/s
Mismatch parameter kappa = -0.02632
Torque, direct integral = 0.55808 N m
Torque, linear law = 0.55805 N m
Relative excess over linear law = 5.77e-05
Linear slope dT/d(carrier speed) = -0.1860 N m/rpm
Net friction force = 565.44 N
Platen drive torque = 107.99 N m
Platen drive power = 1017.8 W
Carrier drive power = -5.08 W
Dissipated power = 1012.7 W
Carrier rpm | kappa | torque direct N m | torque linear N m
  60 |  -0.2632 |    5.6133 |    5.5805
  80 |  -0.0877 |    1.8613 |    1.8602
  87 |  -0.0263 |    0.5581 |    0.5580
  89 |  -0.0088 |    0.1860 |    0.1860
  90 |   0.0000 |    0.0000 |    0.0000
  91 |   0.0088 |   -0.1860 |   -0.1860
  93 |   0.0263 |   -0.5581 |   -0.5580
 100 |   0.0877 |   -1.8613 |   -1.8602
 120 |   0.2632 |   -5.6133 |   -5.5805
Linear law 1% low at |kappa| = 0.3406
  that is a mismatch of 38.8 rpm
Spinning limit (2/3) mu N R = 56.55 N m
Neglected effects, same settings:
Friction exponent n = -0.2: torque = 0.4465 N m
  relative change = -20.0 %
Pressure tilt along x = 2.0 % at the edge
  torque at matched speeds = 0.4241 N m
  zero of torque moves by 2.280 rpm
Edge band 5 mm wide, pressure +30 %
  relative change of torque = 3.80 %
Retaining ring: outer radius 175 mm, 30 kPa
  ring torque = 0.7138 N m; ring/wafer = 1.279
Pad: thickness 2.0 mm, shear modulus 30 MPa
  elastic shear shift = 0.53 um
Slurry flow = 0.30 kg/min, c = 4180 J/(kg K)
  temperature rise if slurry takes all heat = 48 K
\end{verbatim}
